# Why Quantum-Dot Biexcitons Bind or Antibind: a program that tests the result

```python
"""Biexciton shift of a planar parabolic quantum dot.

Result under test: shift = E_XX - 2 E_X obeys
  (1) ground orbitals only: shift = D = Jee + Jhh - 2 Jeh >= 0;
  (2) all shells: shift <= D_X, the direct term of the correlated exciton;
  (3) second order: shift = D + R - P - C, with P, C >= 0 and R of either sign.
R: relaxation of the direct term, P: polarization of one exciton by the net
charge of the other, C: correlated fluctuations between the excitons.
Electrons have opposite spins, holes too; electron-hole exchange is left out.
Internal units: length le, energy hbar*omega_e, Coulomb integrals in k/le with
k = e^2/(4 pi eps0 eps); coupling = (k/le)/(hbar*omega_e).
"""
import numpy as np
import sympy as sp
from math import factorial, pi, sqrt
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipkm1, eval_genlaguerre, j0
from scipy.sparse.linalg import LinearOperator, eigsh


def form_factor(m, n, u):
    """Oscillator element <m|exp(iqx)|n> without exp(-u^2/4); u = q*length."""
    m, n = max(m, n), min(m, n)
    d = m - n
    return (sqrt(factorial(n) / factorial(m)) * (1j * u / sqrt(2))**d
            * eval_genlaguerre(n, d, u * u / 2))


def coulomb(la, lb, nx, ny):
    """All integrals (i i'|j j'); the quadrature is exact for five shells."""
    t, w = np.polynomial.hermite.hermgauss(12)
    s = sqrt(la**2 + lb**2) / 2
    angle = np.arange(12) * pi / 12
    qx = np.outer(t / s, np.cos(angle)).ravel()
    qy = np.outer(t / s, np.sin(angle)).ravel()
    weight = np.outer(w / s, np.full(12, pi / 12)).ravel() / (2 * pi)
    top, n = max(nx) + 1, len(nx)

    def pair_densities(length):
        fx, fy = [np.array([[form_factor(a, b, q * length)
                             for b in range(top)] for a in range(top)])
                  for q in (qx, qy)]
        both = fx[nx[:, None], nx[None, :]] * fy[ny[:, None], ny[None, :]]
        return both.reshape(n * n, -1)

    v = (pair_densities(la) * weight) @ pair_densities(lb).conj().T
    assert np.max(np.abs(v.imag)) < 1e-12
    return v.real.reshape(n, n, n, n)


def build(length_ratio, mass_ratio, shells):
    """Levels and Coulomb integrals; ratios are hole over electron."""
    states = [(N - j, j) for N in range(shells) for j in range(N + 1)]
    nx, ny = np.array(states).T
    level_e = nx + ny + 1.0
    level_h = level_e / (mass_ratio * length_ratio**2)
    return (level_e, level_h, coulomb(1, 1, nx, ny),
            coulomb(length_ratio, length_ratio, nx, ny),
            coulomb(1, length_ratio, nx, ny))


def pair_matrix(v):
    n = len(v)
    return v.transpose(0, 2, 1, 3).reshape(n * n, n * n)


def exciton(model, coupling):
    """Exciton energy and direct term (unit k/le) of its own densities."""
    le, lh, vee, vhh, veh = model
    n = len(le)
    h = np.diag(np.add.outer(le, lh).ravel()) - coupling * pair_matrix(veh)
    energy, vec = np.linalg.eigh(h)
    c = vec[:, 0].reshape(n, n)
    ge, gh = (c @ c.T).ravel(), (c.T @ c).ravel()
    ee, hh, eh = [v.reshape(n * n, n * n) for v in (vee, vhh, veh)]
    return energy[0], ge @ ee @ ge + gh @ hh @ gh - 2 * ge @ eh @ gh


def biexciton(model, coupling):
    """Full configuration interaction; axes: electron 1, 2, hole 1, 2."""
    le, lh, vee, vhh, veh = model
    n = len(le)
    mee, mhh, meh = [coupling * pair_matrix(v) for v in (vee, vhh, veh)]
    diagonal = (le[:, None, None, None] + le[None, :, None, None]
                + lh[None, None, :, None] + lh[None, None, None, :])

    def apply(v):
        psi = np.asarray(v).reshape(n, n, n, n)
        flat = psi.reshape(n * n, n * n)
        out = diagonal * psi + (mee @ flat + flat @ mhh).reshape(psi.shape)
        for order in ((0, 2, 1, 3), (0, 3, 1, 2)):
            x = psi.transpose(order).reshape(n * n, n * n)
            y = (meh @ x + x @ meh).reshape(psi.shape)
            out -= y.transpose(np.argsort(order))
        return out.ravel()

    start = 0.01 * np.random.default_rng(1).normal(size=n**4)
    start[0] += 1
    op = LinearOperator((n**4, n**4), matvec=apply, dtype=float)
    energy, vec = eigsh(op, k=1, which="SA", v0=start, tol=1e-10)
    return energy[0], vec[:, 0].reshape(n, n, n, n)


def shift(model, coupling):
    return biexciton(model, coupling)[0] - 2 * exciton(model, coupling)[0]


def frozen_direct(model):
    _, _, vee, vhh, veh = model
    return vee[0, 0, 0, 0] + vhh[0, 0, 0, 0] - 2 * veh[0, 0, 0, 0]


def second_order(model):
    """Relaxation (electron, hole), polarization, fluctuation terms."""
    le, lh, vee, vhh, veh = model
    we, wh = le[1:] - le[0], lh[1:] - lh[0]
    ae, be = vee[0, 1:, 0, 0], veh[0, 1:, 0, 0]
    ah, bh = vhh[0, 1:, 0, 0], veh[0, 0, 0, 1:]
    relax_e = 4 * np.sum(be * (ae - be) / we)
    relax_h = 4 * np.sum(bh * (ah - bh) / wh)
    polar = 2 * np.sum((ae - be)**2 / we) + 2 * np.sum((ah - bh)**2 / wh)
    fluct = sum(f * np.sum(v[0, 1:, 0, 1:]**2 / np.add.outer(w1, w2))
                for f, v, w1, w2 in ((1, vee, we, we), (1, vhh, wh, wh),
                                     (2, veh, we, wh)))
    return relax_e, relax_h, polar, fluct


# Round model parameters
mass_e, mass_h, eps_r, ratio = 0.04, 0.08, 15.0, 0.6
sizes = (3.0, 6.0, 12.0)
k = const.e / (4 * pi * const.epsilon_0 * eps_r) * 1e12          # meV nm
kin = const.hbar**2 / (mass_e * const.m_e) / const.e * 1e21      # meV nm^2
model = build(ratio, mass_h / mass_e, 5)
D = frozen_direct(model)

# Real-space Coulomb integrals by averaging 1/distance over rings
x, wx = np.polynomial.legendre.leggauss(200)
radius, w_radius = 4 * (x + 1), 4 * wx


def real_space_j(rho_a, rho_b):
    def over_angle(t):
        c, s = np.cos(t), np.sin(t)
        radial = np.sum(w_radius * radius**2 * rho_a(radius * c)
                        * rho_b(radius * s))
        return 8 * pi * c * s / (c + s) * ellipkm1(((c - s) / (c + s))**2) * radial
    return (quad(over_angle, 0, pi / 4, limit=200)[0]
            + quad(over_angle, pi / 4, pi / 2, limit=200)[0])


def gauss_e(r):
    return np.exp(-r**2) / pi


def gauss_h(r):
    return np.exp(-(r / ratio)**2) / (pi * ratio**2)


def ring_h(r):
    return r**2 * np.exp(-(r / ratio)**2) / (pi * ratio**4)


for a, b, la, lb, v in ((gauss_e, gauss_e, 1, 1, model[2]),
                        (gauss_h, gauss_h, ratio, ratio, model[3]),
                        (gauss_e, gauss_h, 1, ratio, model[4])):
    numeric = real_space_j(a, b)
    assert abs(numeric - sqrt(pi) / sqrt(la**2 + lb**2)) < 1e-6
    assert abs(numeric - v[0, 0, 0, 0]) < 1e-6

# Direct term in real space against the positive Fourier integral
q, w_q = 8 * (x + 1), 8 * wx
fourier_direct = {}
for name, hole in (("gauss", gauss_h), ("ring", ring_h)):
    real = (real_space_j(gauss_e, gauss_e) + real_space_j(hole, hole)
            - 2 * real_space_j(gauss_e, hole))
    difference = 2 * pi * j0(np.outer(q, radius)) @ (
        w_radius * radius * (gauss_e(radius) - hole(radius)))
    fourier_direct[name] = np.sum(w_q * difference**2)
    assert real > 0 and abs(real - fourier_direct[name]) < 1e-6

# Two electrons at coupling 1: closed solution, then the finite basis
r = sp.symbols("r", positive=True)
u = (1 + r) * sp.exp(-r**2 / 4)
relative = -sp.diff(r * sp.diff(u, r), r) / r + (r**2 / 4 + 1 / r) * u
assert sp.simplify(relative / u - 2) == 0
closed_energy = 2 + 1          # relative motion plus centre of mass
levels = model[0]
two_e = np.linalg.eigvalsh(np.diag(np.add.outer(levels, levels).ravel())
                           + pair_matrix(model[2]))[0]
assert 0 < two_e - closed_energy < 0.03

# Weak-coupling linear and quadratic coefficients of the full calculation
small = build(ratio, mass_h / mass_e, 4)
re4, rh4, p4, c4 = second_order(small)
step = 0.005
plus, minus = shift(small, step), shift(small, -step)
slope, curvature = (plus - minus) / (2 * step), (plus + minus) / (2 * step**2)
assert abs(slope - frozen_direct(small)) < 1e-3
assert abs(curvature - (re4 + rh4 - p4 - c4)) < 2e-3
density_slope = (exciton(small, step)[1] - exciton(small, -step)[1]) / (2 * step)
assert abs(density_slope - (re4 + rh4)) < 1e-3

# Worked example
unit2 = k**2 / kin             # size-independent second-order energy unit, meV
relax_e, relax_h, polar, fluct = [t * unit2 for t in second_order(model)]
assert relax_e < 0 < relax_h and polar > 0 and fluct > 0
second = relax_e + relax_h - polar - fluct
print(f"Electron, hole mass: {mass_e}, {mass_h} free-electron masses")
print(f"Relative permittivity: {eps_r}; hole/electron length: {ratio}")
print(f"Coulomb constant k: {k:.3f} meV nm")
print(f"hbar^2/m_e*: {kin:.2f} meV nm^2")
print(f"Direct term D: {D:.5f} k/le")
print(f"Direct term, ring-shaped hole density: {fourier_direct['ring']:.5f} k/le")
print(f"Second-order unit k^2 m_e*/hbar^2: {unit2:.4f} meV")
print(f"Relaxation R, electron part, five shells: {relax_e:.3f} meV")
print(f"Relaxation R, hole part, five shells: {relax_h:.3f} meV")
print(f"Polarization P, five shells: {polar:.3f} meV")
print(f"Fluctuation C, five shells: {fluct:.3f} meV")
print(f"Second-order sum R-P-C, five shells: {second:.3f} meV")

results = {}
for size in sizes:
    quantum, unit1 = kin / size**2, k / size
    coupling = unit1 / quantum
    e_x, direct_x = exciton(model, coupling)
    e_xx, psi = biexciton(model, coupling)
    full = (e_xx - 2 * e_x) * quantum
    assert np.linalg.norm(psi - psi.transpose(1, 0, 2, 3)) < 1e-6
    assert np.linalg.norm(psi - psi.transpose(0, 1, 3, 2)) < 1e-6
    assert full < direct_x * unit1
    results[size] = full
    jee, jhh, jeh = [v[0, 0, 0, 0] * unit1 for v in model[2:]]
    print(f"Five-shell basis, electron length le: {size:.1f} nm; coupling {coupling:.4f}")
    print(f"  level spacing electron, hole: {quantum:.2f}, "
          f"{quantum * model[1][0]:.2f} meV")
    print(f"  Jee, Jhh, Jeh: {jee:.3f}, {jhh:.3f}, {jeh:.3f} meV")
    print(f"  frozen D: {D * unit1:.3f} meV; D_X: {direct_x * unit1:.3f} meV")
    print(f"  shift, second order: {D * unit1 + second:.3f} meV")
    print(f"  shift, full CI: {full:.3f} meV")
assert results[3.0] > 0 > results[12.0]

crossing2 = D * k / -second
crossing = brentq(lambda s: shift(model, s * k / kin), 3.0, 12.0, xtol=2e-3)
print(f"Zero shift, second order, five-shell basis: le = {crossing2:.2f} nm")
print(f"Zero shift, full CI, five-shell basis: le = {crossing:.2f} nm")

# Dependence on the number of shells at the middle size: the positive sign
# comes from the five-shell cutoff, and larger bases give binding there
middle = sizes[1]
for shells in (2, 3, 4):
    trial = build(ratio, mass_h / mass_e, shells)
    value = shift(trial, middle * k / kin) * kin / middle**2
    print(f"Full CI shift at {middle:.1f} nm, {shells} shells: {value:.3f} meV")
print(f"Full CI shift at {middle:.1f} nm, 5 shells: {results[middle]:.3f} meV")
print(f"Two-electron energy, 5 shells: {two_e:.4f} hbar*omega "
      f"(closed solution {closed_energy})")

# Carriers with equal masses and lengths: no direct term, yet binding
mirror = build(1.0, 1.0, 5)
mirror_coupling = middle * k / kin
mirror_direct = exciton(mirror, mirror_coupling)[1]
mirror_shift = shift(mirror, mirror_coupling) * kin / middle**2
assert abs(frozen_direct(mirror)) < 1e-10 and abs(mirror_direct) < 1e-8
assert mirror_shift < 0
print(f"Equal masses and lengths, five shells, le = lh = {middle:.1f} nm, "
      f"both masses {mass_e}:")
print(f"  full CI shift: {mirror_shift:.3f} meV")
print(f"  second-order shift: "
      f"{-second_order(mirror)[3] * unit2:.3f} meV")
print("PASS")
```

Printed output:

```
Electron, hole mass: 0.04, 0.08 free-electron masses
Relative permittivity: 15.0; hole/electron length: 0.6
Coulomb constant k: 95.998 meV nm
hbar^2/m_e*: 1904.99 meV nm^2
Direct term D: 0.30244 k/le
Direct term, ring-shaped hole density: 0.05199 k/le
Second-order unit k^2 m_e*/hbar^2: 4.8376 meV
Relaxation R, electron part, five shells: -1.611 meV
Relaxation R, hole part, five shells: 0.472 meV
Polarization P, five shells: 0.781 meV
Fluctuation C, five shells: 4.042 meV
Second-order sum R-P-C, five shells: -5.962 meV
Five-shell basis, electron length le: 3.0 nm; coupling 0.1512
  level spacing electron, hole: 211.67, 293.98 meV
  Jee, Jhh, Jeh: 40.105, 66.842, 48.635 meV
  frozen D: 9.678 meV; D_X: 8.603 meV
  shift, second order: 3.716 meV
  shift, full CI: 4.491 meV
Five-shell basis, electron length le: 6.0 nm; coupling 0.3024
  level spacing electron, hole: 52.92, 73.50 meV
  Jee, Jhh, Jeh: 20.053, 33.421, 24.317 meV
  frozen D: 4.839 meV; D_X: 3.835 meV
  shift, second order: -1.123 meV
  shift, full CI: 0.331 meV
Five-shell basis, electron length le: 12.0 nm; coupling 0.6047
  level spacing electron, hole: 13.23, 18.37 meV
  Jee, Jhh, Jeh: 10.026, 16.710, 12.159 meV
  frozen D: 2.419 meV; D_X: 1.561 meV
  shift, second order: -3.543 meV
  shift, full CI: -1.024 meV
Zero shift, second order, five-shell basis: le = 4.87 nm
Zero shift, full CI, five-shell basis: le = 6.63 nm
Full CI shift at 6.0 nm, 2 shells: 3.137 meV
Full CI shift at 6.0 nm, 3 shells: 1.695 meV
Full CI shift at 6.0 nm, 4 shells: 0.959 meV
Full CI shift at 6.0 nm, 5 shells: 0.331 meV
Two-electron energy, 5 shells: 3.0176 hbar*omega (closed solution 3)
Equal masses and lengths, five shells, le = lh = 6.0 nm, both masses 0.04:
  full CI shift: -2.376 meV
  second-order shift: -3.299 meV
PASS
```
